## Appendix: Response of the two-surface multipactor resonance

### Question

An evacuated gap in a silver-plated waveguide feeds a plasma source for wafer processing. The gap is $d$ = 1 mm and the frequency is $f$ = 1 GHz. Electrons leave each surface normally with an assumed kinetic energy $W_0$ = 2 eV. The secondary yield $\delta$ is assumed to be below 1 for impact energies under $W_1$ = 30 eV and above 1 for the higher energies treated here. The reference state is the first-order resonance at its lowest voltage. How do the resonant voltage and the impact energy respond, and does the electron number grow, when one of the following is changed?

1. The gap is widened to 1.3 mm.
2. The emission energy is raised to an assumed 4 eV.
3. The voltage is raised until launch phase zero is resonant.
4. The transit takes three half-periods instead of one.

### Resonance condition

The surfaces are treated as parallel plates with a uniform field. Electron motion is nonrelativistic and one-dimensional, without collisions, space charge or magnetic force. Let $e>0$ be the elementary charge, $m$ the electron mass, $\omega=2\pi f$ and $v_0=\sqrt{2W_0/m}$. At time $t$ after launch, the potential of the far plate relative to the emitting plate is $V_0\sin(\omega t+\varphi)$, with $V_0>0$ and $0\le\varphi\le\pi/2$. Then

$$m\ddot x=\frac{eV_0}{d}\sin(\omega t+\varphi),$$

$$\dot x=v_0+\frac{eV_0}{m\omega d}\left[\cos\varphi-\cos(\omega t+\varphi)\right].$$

Resonance requires arrival after an odd number $N$ of half-periods, $\omega t=N\pi$. The voltage has then reversed, so secondaries start back at the same phase $\varphi$. Integrating $\dot x$ over this time and setting $x=d$ gives, with $u=\omega d$,

$$V_0=\frac{m}{e}\,\frac{u\,(u-N\pi v_0)}{N\pi\cos\varphi+2\sin\varphi}.$$

The impact speed is

$$v_i=v_0+\frac{2eV_0\cos\varphi}{mu}=v_0+\frac{2(u-N\pi v_0)}{N\pi+2\tan\varphi},$$

where the last form requires $\varphi<\pi/2$.

For $N=1$, the bracket in $\dot x$ equals $2\sin(\varphi+\omega t/2)\sin(\omega t/2)$, which is not negative during the transit. The electron therefore moves forward throughout and meets no plate early. For larger $N$, the absence of an earlier impact is a further condition.

The denominator of $V_0$ equals $\sqrt{N^2\pi^2+4}\,\cos(\varphi-\varphi_m)$, with $\tan\varphi_m=2/(N\pi)$. For $u>N\pi v_0$, the voltage is thus lowest at $\varphi_m$:

$$V_{\min}=\frac{m}{e}\,\frac{u(u-N\pi v_0)}{\sqrt{N^2\pi^2+4}},$$

$$v_i=\frac{2N\pi u-(N^2\pi^2-4)v_0}{N^2\pi^2+4}.$$

If all secondaries keep the same phase and emission speed, $k$ transits multiply their number by $\delta^k$. Growth therefore requires $\delta>1$.

### Prediction by reasoning

**Wider gap.** The electron must travel farther in the same time, so voltage and impact speed rise. Since $u-\pi v_0$ grows by a larger factor than $u$, the voltage rises more steeply than the square of the gap. Growth becomes possible once $v_i$ passes the speed belonging to $W_1$.

**Faster emission.** A faster start needs less help from the field, so the voltage falls. The impact speed falls too: its coefficient of $v_0$ is negative because $\pi>2$. The loss in field-driven speed outweighs the gain at launch.

**Launch phase zero.** The voltage rises by the factor $\sqrt{\pi^2+4}/\pi$. The impact speed rises because $\tan\varphi$ falls. The same voltage also makes $\varphi=2\varphi_m$ resonant, but the larger tangent there gives a slower impact than in the reference state.

**Three half-periods.** An electron without any field crosses in $d/v_0$. If this is shorter than $3\pi/\omega$, the numerator of $V_0$ is negative while the denominator is positive. No resonance then exists in the stated phase interval.

### Calculation

The emission speed is 8.39 × 10⁵ m/s, and the first-order phase of lowest voltage is 32.5 degrees. The impact energy is $W_i=mv_i^2/2$.

| State, $N=1$ | $V_0$ (V) | $V_0$ / reference | $W_i$ (eV) | Growth |
|---|---:|---:|---:|---|
| Reference | 35.0 | 1 | 17.6 | no |
| Wider gap | 69.0 | 1.97 | 31.8 | yes |
| Faster emission | 24.5 | 0.701 | 15.6 | no |
| Launch phase zero | 41.5 | 1.19 | 28.4 | no |

At the phase of lowest voltage, the impact energy reaches $W_1$ when

$$d_1=\frac{(\pi^2+4)v_1+(\pi^2-4)v_0}{2\pi\omega},\qquad v_1=\sqrt{\frac{2W_1}{m}}.$$

This gives $d_1$ = 1.27 mm, which lies between the original and the widened gap. In the third change, the second resonant phase $2\varphi_m$ gives 9.43 eV, so neither phase gives growth.

For the fourth change, the field-free crossing takes 1.19 ns, whereas three half-periods last 1.50 ns. The third-order resonance is therefore absent for $0\le\varphi\le\pi/2$.

The voltages, energies and growth verdicts belong to the model with the assumed emission energies and yield crossover. Within it, widening the gap is the one change of the four that turns a resonance without growth into one with growth.